**Second-layer nucleation behind a strong edge barrier: one-atom and two-atom master equations**

The program tests that the dilute, irreversible nucleation rate on an L × L island top tends to Φ²L/(4k_e) as k_e/k_t → 0. Here Φ is the total landing rate, k_t the terrace hop rate per direction and k_e the crossing rate per edge bond. It asserts the residence-time expansion, the first-order miss probability and its upper bound, and the approach to the plateau, each against sparse linear solutions. It also asserts the finite-flux waiting time against a master equation for up to two atoms, the mean-field rate against a separate count of repeated encounters, and the growth law against a sum over island sizes. In the example, terrace diffusion 47.9 times faster at fixed edge rate raises nucleation by 1.08 %, while the mean-field rate rises about 48-fold. With the extra edge barrier fixed instead, nucleation falls to 0.0209 of its former value. The scan of k_t/k_e shows that outside the strong-barrier limit the rate first falls and then rises with faster diffusion.

## Program and output

```python
"""
Second-layer nucleation on an island with a strong step-edge barrier.

Result under test: for irreversible nucleation (two atoms on the same or
neighbouring sites) on an L x L island top, the dilute nucleation rate tends to
    omega_inf = Phi^2 * L / (4 k_e)      when k_e / k_t -> 0,
which does not contain the terrace hopping rate k_t.

Symbols: L side in sites, N = L^2, F flux per site, Phi = F N landing rate,
k_t terrace hop rate per direction (D = k_t a^2), k_e crossing rate per edge
bond (edge velocity v = k_e a), tau mean residence time of a lone atom,
p probability that two coexisting atoms meet before either escapes.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import trapezoid
from scipy.constants import k as k_boltzmann, e as e_charge


def conjugate_gradient(matrix, rhs, rtol=1e-10, max_steps=20000):
    """Solve a symmetric positive definite sparse system."""
    x = np.zeros_like(rhs)
    r = rhs.copy()
    d = r.copy()
    rr = r @ r
    stop = rtol**2 * rr
    for _ in range(max_steps):
        if rr <= stop:
            return x
        q = matrix @ d
        step = rr / (d @ q)
        x += step * d
        r -= step * q
        rr_new = r @ r
        d = r + (rr_new / rr) * d
        rr = rr_new
    raise RuntimeError("conjugate gradient did not converge")


def one_atom(L):
    """Unit-rate hopping matrix with closed edges; edge bonds per site."""
    if L == 1:
        return sp.csr_matrix((1, 1)), np.array([4.0])
    degree = np.full(L, 2.0)
    degree[[0, -1]] = 1.0
    chain = sp.diags([-np.ones(L - 1), degree, -np.ones(L - 1)], [-1, 0, 1])
    eye = sp.identity(L)
    K = (sp.kron(chain, eye) + sp.kron(eye, chain)).tocsr()
    return K, 4.0 - K.diagonal()


def steady_density(L, k_t, k_e, bonds=None):
    """Mean adatom number on each site per unit landing rate; sum is tau."""
    K, g = one_atom(L)
    g = g if bonds is None else bonds
    A = (k_t * K + sp.diags(k_e * g)).tocsc()
    return np.atleast_1d(spsolve(A, np.full(L * L, 1.0 / L**2)))


class TwoAtoms:
    """Two independent walkers; 'far' marks pairs that are not in contact."""

    def __init__(self, L):
        self.L, self.N = L, L * L
        K, g = one_atom(L)
        eye = sp.identity(self.N)
        self.H = (sp.kron(K, eye) + sp.kron(eye, K)).tocsr()
        x, y = np.divmod(np.arange(self.N), L)
        distance = abs(x[:, None] - x) + abs(y[:, None] - y)
        self.far = (distance > 1).ravel()
        self.g_pair = (g[:, None] + g).ravel()
        rows = self.H[self.far]
        self.H_far = rows[:, self.far].tocsr()
        self.entries = -np.asarray(rows[:, ~self.far].sum(axis=1)).ravel()

    def closed_meeting_times(self):
        """Mean meeting time with closed edges, in units of 1/k_t."""
        T = np.zeros(self.N**2)
        T[self.far] = conjugate_gradient(self.H_far, np.ones(self.far.sum()))
        return T

    def solve(self, k_t, k_e):
        """tau, p, omega/Phi^2, p for uniform starts, mean-field rate/Phi^2."""
        A = k_t * self.H_far + sp.diags(k_e * self.g_pair[self.far])
        p = np.ones(self.N**2)
        p[self.far] = conjugate_gradient(A.tocsr(), k_t * self.entries)
        n = steady_density(self.L, k_t, k_e)
        omega = n @ p.reshape(self.N, self.N).mean(axis=1)
        pair_density = np.outer(n, n).ravel()[self.far]
        repeated = 0.5 * k_t * (pair_density @ self.entries)
        return n.sum(), omega / n.sum(), omega, p.mean(), repeated


# ---------- residence time: lattice solution against the expansion ----------
for side in (5, 16):
    edge = 1e-5
    tau_lattice = steady_density(side, 1.0, edge).sum()
    excess = tau_lattice - side / (4 * edge)
    expected = (side - 1) * (side - 2) / 24
    assert abs(excess / expected - 1) < 5e-3

# ---------- waiting time at finite flux, master equation up to two atoms ----
small = TwoAtoms(6)
n_sites = small.N
K_small, g_small = one_atom(6)
hop, cross = 1.0, 1e-5
tau0_small = 6 / (4 * cross)
land = 0.3 / tau0_small
far_index = np.flatnonzero(small.far)
n_far = len(far_index)
M = np.zeros((1 + n_sites + n_far, 1 + n_sites + n_far))
M[0, 0] = land
M[0, 1:1 + n_sites] = -land / n_sites
single = slice(1, 1 + n_sites)
M[single, single] = hop * K_small.toarray() + np.diag(cross * g_small + land)
M[single, 0] = -cross * g_small
pairs = slice(1 + n_sites, None)
M[pairs, pairs] = (hop * small.H_far.toarray()
                   + np.diag(cross * small.g_pair[small.far]))
for m, index in enumerate(far_index):
    i, j = divmod(index, n_sites)
    M[1 + i, 1 + n_sites + m] -= land / n_sites
    M[1 + n_sites + m, 1 + j] -= cross * g_small[i]
    M[1 + n_sites + m, 1 + i] -= cross * g_small[j]
wait_master = np.linalg.solve(M, np.ones(len(M)))[0]
wait_formula = 2 / land + 1 / (land**2 * tau0_small)
assert abs(wait_master / wait_formula - 1) < 1e-3

# ---------- mean-field rate equals the count of repeated encounters ---------
ghost = TwoAtoms(8)
hop, cross = 1.0, 0.05
n_ghost = steady_density(8, hop, cross)
source = np.zeros(ghost.N**2)
source[ghost.far] = hop * ghost.entries
A_ghost = (hop * ghost.H + sp.diags(cross * ghost.g_pair)).tocsr()
encounters = conjugate_gradient(A_ghost, source).reshape(ghost.N, ghost.N)
counted = n_ghost @ encounters.mean(axis=1)
product_rule = ghost.solve(hop, cross)[4]
assert abs(counted / product_rule - 1) < 1e-6

# ---------- the island of the example: meeting before escape ----------------
L = 16
N = L * L
island = TwoAtoms(L)
T_closed = island.closed_meeting_times()
miss_coefficient = (island.g_pair @ T_closed) / N**2
x_small = 1e-5
tau_s, p_s, omega_s, p_uniform_s, _ = island.solve(1.0, x_small)
assert abs((1 - p_s) / (miss_coefficient * x_small) - 1) < 0.01
slope = (L - 1) * (L - 2) / (6 * L) - miss_coefficient
omega_relative = omega_s * 4 * x_small / L
assert abs((omega_relative - 1) / (slope * x_small) - 1) < 0.02

scan = []
for ratio in (0.1, 1.0, 10.0, 100.0, 1e3, 1e4):
    tau, p, omega, p_uniform, _ = island.solve(ratio, 1.0)
    assert 1 - p_uniform <= miss_coefficient / ratio + 1e-7
    scan.append((ratio, tau * 4 / L, p, omega * 4 / L))
assert scan[1][3] < scan[0][3]           # no extra barrier: faster hops lower it
assert abs(scan[-1][3] - 1) < 0.01       # strong barrier: plateau reached

# ---------- worked example: round parameters --------------------------------
temperature = 150.0        # K
prefactor = 1e13           # 1/s
spacing = 0.3              # nm
flux = 0.02                # monolayers per second
E_slow, E_fast, E_edge = 0.20, 0.15, 0.30   # eV
E_bond = 0.30              # eV, dimer bond
capture_sites = 1600       # sites feeding one island
kT = k_boltzmann * temperature / e_charge


def rate(barrier, thermal=kT):
    return prefactor * np.exp(-barrier / thermal)


Phi = flux * N
k_slow, k_fast, k_e = rate(E_slow), rate(E_fast), rate(E_edge)
k_e_extra = rate(E_fast + (E_edge - E_slow))
speedup = k_fast / k_slow
tau0 = L / (4 * k_e)
omega_inf = Phi**2 * tau0
slow = island.solve(k_slow, k_e)
fast = island.solve(k_fast, k_e)
extra = island.solve(k_fast, k_e_extra)
w_slow, w_fast, w_extra = (Phi**2 * s[2] for s in (slow, fast, extra))
assert abs(w_fast / w_slow - 1) < 0.05
assert abs(fast[4] / slow[4] / speedup - 1) < 0.02
assert abs(w_extra * speedup / w_slow - 1) < 1e-5
first_order = 1 + slope * k_e / k_slow
assert abs(w_slow / omega_inf - first_order) < 2e-3

# growing island: sum over sizes with lattice residence times
sides = np.arange(1, 21)
sizes = np.concatenate(([0.0], sides**2.0))
tau_sizes = [steady_density(int(s), k_slow, k_e).sum() for s in sides]
rates = np.concatenate(([0.0], (flux * sides**2.0)**2 * np.array(tau_sizes)))
nuclei_sum = trapezoid(rates, sizes) / (flux * capture_sites)
nuclei_formula = flux * 400**3.5 / (14 * k_e * capture_sites)
assert abs(nuclei_sum / nuclei_formula - 1) < 0.02
size_one = (14 * k_e * capture_sites / flux) ** (2 / 7)
nuclei_here = flux * N**3.5 / (14 * k_e * capture_sites)

# sizes of neglected effects
meeting_time = T_closed.mean() / k_slow
wait = 2 / Phi + 1 / omega_inf
break_slow = 6 * rate(E_slow + E_bond)
break_fast = 6 * rate(E_fast + E_bond)
bonds = one_atom(L)[1].copy()
bonds[L // 2] += np.exp(0.05 / kT) - 1
tau_kink = steady_density(L, k_slow, k_e, bonds).sum()
warmer = rate(E_edge, kT * (temperature + 5) / temperature) / k_e

print(f"temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"prefactor {prefactor:.0e} 1/s, site spacing {spacing} nm")
print(f"island: L = {L}, N = {N} sites, side = {L*spacing:.1f} nm")
print(f"flux {flux} monolayer/s, landing rate Phi = {Phi:.2f} 1/s")
print(f"barriers: terrace {E_slow:.2f} or {E_fast:.2f}, edge {E_edge:.2f} eV")
print(f"terrace hop rate, slow = {k_slow:.3e} 1/s")
print(f"terrace hop rate, fast = {k_fast:.3e} 1/s")
print(f"speed-up of terrace diffusion = {speedup:.1f}")
print(f"D slow = {k_slow*(spacing*1e-7)**2:.2e} cm2/s")
print(f"D fast = {k_fast*(spacing*1e-7)**2:.2e} cm2/s")
print(f"edge crossing rate k_e = {k_e:.1f} 1/s")
print(f"edge velocity v = {k_e*spacing:.1f} nm/s")
print(f"k_e/k_t: slow {k_e/k_slow:.3e}, fast {k_e/k_fast:.3e}")
print(f"limiting residence time tau0 = {tau0*1e3:.3f} ms")
print(f"mean meeting time, closed edges, slow = {meeting_time*1e6:.2f} us")
print(f"mean meeting time, closed edges, fast = "
      f"{meeting_time/speedup*1e6:.3f} us")
print(f"miss coefficient c = {miss_coefficient:.2f}")
print(f"first-order slope of omega/omega_inf = {slope:.2f}")
print(f"meeting probability: slow {slow[1]:.5f}, fast {fast[1]:.5f}")
print(f"limiting rate omega_inf = {omega_inf:.5f} 1/s")
print(f"nucleation rate, slow terrace = {w_slow:.5f} 1/s")
print(f"nucleation rate, fast, edge rate fixed = {w_fast:.5f} 1/s")
print(f"change at fixed edge rate = {100*(w_fast/w_slow-1):.2f} %")
print(f"omega/omega_inf slow: solved {w_slow/omega_inf:.5f}, "
      f"first order {first_order:.5f}")
print(f"edge rate at fixed extra barrier = {k_e_extra:.3e} 1/s")
print(f"nucleation rate, fast, extra barrier fixed = {w_extra:.3e} 1/s")
print(f"that rate / slow rate = {w_extra/w_slow:.5f}")
print(f"mean-field rate: slow {Phi**2*slow[4]:.2f}, "
      f"fast {Phi**2*fast[4]:.1f} 1/s")
print(f"encounters per coexistence: slow {slow[4]/slow[0]:.1f}, "
      f"fast {fast[4]/fast[0]:.0f}")
print("scan: k_t/k_e, tau/tau0, p, omega/omega_inf")
for row in scan:
    print(f"  {row[0]:8.1f} {row[1]:9.4f} {row[2]:8.5f} {row[3]:9.5f}")
print(f"waiting-time test: master/formula = {wait_master/wait_formula:.6f}")
print(f"mean wait for a nucleus, fixed island = {wait:.2f} s")
print(f"dilute estimate 1/omega_inf = {1/omega_inf:.2f} s")
print(f"mean adatom number Phi*tau0 = {Phi*tau0:.4f}")
print(f"third arrival during search, slow = {Phi*meeting_time:.2e}")
print(f"dimer breakup before next arrival (bond {E_bond:.2f} eV): "
      f"slow {break_slow/(break_slow+Phi):.1e}, "
      f"fast {break_fast/(break_fast+Phi):.1e}")
print(f"one edge bond easier by 0.05 eV: tau factor {tau_kink/slow[0]:.3f}")
print(f"5 K warmer: edge rate factor {warmer:.3f}")
print(f"capture zone = {capture_sites} sites")
print(f"growth during mean wait = {flux*capture_sites*wait:.0f} sites")
print(f"dilute estimate of expected nuclei by N = {N}: {nuclei_here:.3f}")
print(f"dilute estimate of island size at one expected nucleus = {size_one:.0f} sites, "
      f"side {np.sqrt(size_one)*spacing:.2f} nm")
print(f"growth-law test: sum/formula = {nuclei_sum/nuclei_formula:.4f}")
print("done: every assertion held")
```

It prints:

```
temperature 150 K, kT = 0.01293 eV
prefactor 1e+13 1/s, site spacing 0.3 nm
island: L = 16, N = 256 sites, side = 4.8 nm
flux 0.02 monolayer/s, landing rate Phi = 5.12 1/s
barriers: terrace 0.20 or 0.15, edge 0.30 eV
terrace hop rate, slow = 1.907e+06 1/s
terrace hop rate, fast = 9.125e+07 1/s
speed-up of terrace diffusion = 47.9
D slow = 1.72e-09 cm2/s
D fast = 8.21e-08 cm2/s
edge crossing rate k_e = 832.6 1/s
edge velocity v = 249.8 nm/s
k_e/k_t: slow 4.367e-04, fast 9.125e-06
limiting residence time tau0 = 4.804 ms
mean meeting time, closed edges, slow = 27.64 us
mean meeting time, closed edges, fast = 0.578 us
miss coefficient c = 27.64
first-order slope of omega/omega_inf = -25.45
meeting probability: slow 0.98811, fast 0.99975
limiting rate omega_inf = 0.12594 1/s
nucleation rate, slow terrace = 0.12456 1/s
nucleation rate, fast, edge rate fixed = 0.12591 1/s
change at fixed edge rate = 1.08 %
omega/omega_inf slow: solved 0.98905, first order 0.98889
edge rate at fixed extra barrier = 3.984e+04 1/s
nucleation rate, fast, extra barrier fixed = 2.603e-03 1/s
that rate / slow rate = 0.02090
mean-field rate: slow 47.56, fast 2271.2 1/s
encounters per coexistence: slow 377.3, fast 18034
scan: k_t/k_e, tau/tau0, p, omega/omega_inf
       0.1   18.2873  0.14895   2.72390
       1.0    2.8346  0.17606   0.49904
      10.0    1.2080  0.36399   0.43970
     100.0    1.0217  0.79385   0.81111
    1000.0    1.0022  0.97328   0.97540
   10000.0    1.0002  0.99725   0.99746
waiting-time test: master/formula = 1.000046
mean wait for a nucleus, fixed island = 8.33 s
dilute estimate 1/omega_inf = 7.94 s
mean adatom number Phi*tau0 = 0.0246
third arrival during search, slow = 1.42e-04
dimer breakup before next arrival (bond 0.30 eV): slow 1.9e-04, fast 8.8e-03
one edge bond easier by 0.05 eV: tau factor 0.582
5 K warmer: edge rate factor 2.114
capture zone = 1600 sites
growth during mean wait = 267 sites
dilute estimate of expected nuclei by N = 256: 0.288
dilute estimate of island size at one expected nucleus = 365 sites, side 5.73 nm
growth-law test: sum/formula = 1.0054
done: every assertion held
```
